# Stripe-domain energy with grounded electrodes behind dielectric gaps: a program that tests the result

```python
"""
Stripe domains in a ferroelectric film between two dielectric gaps and
grounded electrodes.  Result under test, energy per film area:
  F = (P^2/eps0) * { m^2/S(0) + (1/2) sum_n a_n^2 / S(k_n) },
  S(k) = k [ eg coth(k t) + sqrt(ex ez) coth(k sqrt(ex/ez) d/2) ],
  a_n = 4/(pi n) sin(pi n (1+m)/2),  k_n = 2 pi n / W.
The gap multiplies the exterior ADMITTANCE by coth(k t), and therefore
the exterior impedance (potential per charge) by tanh(k t).
Symbols: W period, d film thickness, t gap thickness, eg gap permittivity,
ex, ez film permittivities in and out of plane, P spontaneous polarization,
m mean polarization / P, lam electrode screening length, xi wall half-width.
Reduced energies are F*eps0/P^2 and have the dimension of a length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import zeta

HARMONICS = np.arange(1, 40001)


def exterior_admittance(k, t, eg, lam=0.0):
    """Sheet charge per potential / eps0 of gap plus electrode."""
    th = np.tanh(k * t)
    if lam == 0.0:
        return eg * k / th
    metal = np.sqrt(k * k + 1 / lam**2)
    return eg * k * (metal + eg * k * th) / (eg * k + metal * th)


def film_admittance(k, d, ex, ez):
    return np.sqrt(ex * ez) * k / np.tanh(k * np.sqrt(ex / ez) * d / 2)


def uniform_admittance(d, t, eg, ez, lam=0.0):
    return 1 / (t / eg + lam) + 2 * ez / d


def amplitudes(m):
    n = HARMONICS
    return 4 / (np.pi * n) * np.sin(np.pi * n * (1 + m) / 2)


def wall_factor(k, xi):
    y = np.minimum(np.pi * k * xi / 2, 300.0)
    return y / np.sinh(y)


def energy_length(W, d, t, eg, ex, ez, m=0.0, lam=0.0, xi=0.0):
    k = 2 * np.pi * HARMONICS / W
    a = amplitudes(m)
    if xi > 0:
        a = a * wall_factor(k, xi)
    S = exterior_admittance(k, t, eg, lam) + film_admittance(k, d, ex, ez)
    S0 = uniform_admittance(d, t, eg, ez, lam)
    return m * m / S0 + 0.5 * np.sum(a * a / S)


def centre_response(W, d, t, eg, ex, ez, m=0.0):
    """Gap field, film field (units P/eps0) and potential (P*length/eps0)
    at the film face, at the centre of an up domain."""
    k = 2 * np.pi * HARMONICS / W
    a = amplitudes(m)
    Yg = exterior_admittance(k, t, eg)
    Yf = film_admittance(k, d, ex, ez)
    S = Yg + Yf
    S0 = uniform_admittance(d, t, eg, ez)
    eb = np.sqrt(ex * ez)
    gap_inf = 1 / (eg + eb)
    film_inf = eb / (ez * (eg + eb))
    gap = m / t / S0 + (1 - m) * gap_inf
    gap += np.sum(a * (Yg / (eg * S) - gap_inf))
    film = m * 2 / d / S0 + (1 - m) * film_inf
    film += np.sum(a * (Yf / (ez * S) - film_inf))
    return gap, film, m / S0 + np.sum(a / S)


def wall_saving(d, t, eg, ex, ez, lam=0.0):
    """Electrostatic energy saved by one isolated wall, G*eps0/P^2."""
    u = np.linspace(np.log(1e-9), np.log(1e7), 6001)
    k = np.exp(u)
    S = exterior_admittance(k, t, eg, lam) + film_admittance(k, d, ex, ez)
    S0 = uniform_admittance(d, t, eg, ez, lam)
    return 4 / np.pi * np.sum((1 / S0 - 1 / S) / k) * (u[1] - u[0])


# ---- Test: admittances by direct integration of the layer equations ----
def integrate_layer(state, k2, eps_in, eps_out, length):
    def rhs(z, y):
        return [y[1] / eps_out, eps_in * k2 * y[0]]
    sol = solve_ivp(rhs, (0, length), state, rtol=1e-10, atol=1e-13)
    return sol.y[:, -1]


for k, t in ((0.4, 0.7), (1.3, 0.7), (3.0, 0.9)):
    phi, D = integrate_layer([0.0, 1.0], k * k, 3.0, 3.0, t)
    assert abs(D / phi / exterior_admittance(k, t, 3.0) - 1) < 1e-6
    assert abs((phi / D) * 3.0 * k - np.tanh(k * t)) < 1e-6
    phi, D = integrate_layer([0.0, 1.0], k * k, 6.0, 2.0, 0.5)
    assert abs(D / phi / film_admittance(k, 1.0, 6.0, 2.0) - 1) < 1e-6
    lam = 0.1
    y = integrate_layer([0.0, 1e-6], k * k + 1 / lam**2, 1.0, 1.0, 12 * lam)
    y = y / y[0]
    phi, D = integrate_layer(y, k * k, 3.0, 3.0, t)
    assert abs(D / phi / exterior_admittance(k, t, 3.0, lam) - 1) < 1e-6


# ---- Test: energy and fields by a two-dimensional finite-volume solve ----
def finite_volume(W, d, t, eg, ex, ez, m, nx):
    h = W / nx
    ng, nf = round(t / h), round(d / h)
    nz = 2 * ng + nf
    up = round(nx * (1 + m) / 2)
    face = np.full(nz, float(eg))
    face[ng:ng + nf] = ez
    plane = np.full(nz, float(eg))
    plane[ng:ng + nf] = ex
    node = 0.5 * (plane[1:] + plane[:-1])
    Kz = diags([face[:-1] + face[1:], -face[1:-1], -face[1:-1]], [0, 1, -1])
    one = np.ones(nx - 1)
    Kx = diags([2 * np.ones(nx), -one, -one, [-1.0], [-1.0]],
               [0, 1, -1, nx - 1, 1 - nx])
    A = kron(Kz, identity(nx)) + kron(diags([node], [0]), Kx)
    pol = np.where(np.arange(nx) < up, 1.0, -1.0)
    charge = np.zeros((nz - 1, nx))
    charge[ng - 1] = -pol * h
    charge[ng + nf - 1] = pol * h
    inner = spsolve(A.tocsc(), charge.ravel()).reshape(nz - 1, nx)
    phi = np.zeros((nz + 1, nx))
    phi[1:-1] = inner
    ez_part = np.sum(face[:, None] * np.diff(phi, axis=0)**2)
    dx = np.roll(inner, -1, axis=1) - inner
    ex_part = np.sum(node[:, None] * dx**2)
    energy = 0.5 * (ez_part + ex_part) / W
    c = 0.5 * (phi[:, up // 2 - 1] + phi[:, up // 2])
    j = ng + nf
    gap = (3 * c[j] - 4 * c[j + 1] + c[j + 2]) / (2 * h)
    film = (3 * c[j] - 4 * c[j - 1] + c[j - 2]) / (2 * h)
    return energy, gap, film, c[j]


toy = dict(d=1.0, t=0.25, eg=3.0, ex=6.0, ez=2.0)
fv_error = 0.0
for m in (0.0, 0.3):
    fv = finite_volume(2.0, m=m, nx=200, **toy)
    series = energy_length(2.0, m=m, **toy)
    fv_error = max(fv_error, abs(fv[0] / series - 1))
    # grid error of second order with a logarithm from the charge steps
    assert abs(fv[0] / series - 1) < 3e-3
    for grid_value, value in zip(fv[1:], centre_response(2.0, m=m, **toy)):
        assert abs(grid_value / value - 1) < 1e-2

# ---- Test: transverse-mode form by diagonalization of the half stack ----
h = 0.0025
nf, ng = round(0.5 / h), round(0.25 / h)
face = np.r_[np.full(nf, toy["ez"]), np.full(ng, toy["eg"])]
plane = np.r_[np.full(nf, toy["ex"]), np.full(ng, toy["eg"])]
weight = 0.5 * (plane[1:] + plane[:-1])
K = np.diag(face[1:] + face[:-1])
K = K - np.diag(face[1:-1], 1) - np.diag(face[1:-1], -1)
root = np.sqrt(weight)
eigenvalue, vec = np.linalg.eigh(K / h**2 / np.outer(root, root))
kappa = np.sqrt(eigenvalue)
c_mode = vec[nf - 1]**2 / (weight[nf - 1] * h)
for W in (0.7, 2.0, 9.0):
    q = kappa * W / 4
    modes = np.sum(c_mode / kappa**2 * (1 - np.tanh(q) / q))
    assert abs(modes / energy_length(W, **toy) - 1) < 3e-3
G_toy = wall_saving(**toy)
assert abs(2 * np.sum(c_mode / kappa**3) / G_toy - 1) < 3e-3
far = energy_length(60.0, **toy)
mono = 1 / uniform_admittance(1.0, 0.25, 3.0, 2.0)
assert abs((mono - far) * 60.0 / 2 / G_toy - 1) < 1e-4

# ---- Test: thin-gap limit and smooth-wall factor ----
thin = dict(toy, t=1e-5)
assert abs(energy_length(2.0, **thin) / (1e-5 / toy["eg"]) - 1) < 2e-3
numeric = quad(lambda x: np.cos(1.7 * x) / np.cosh(x / 0.6)**2 / 1.2,
               -15, 15, limit=200)[0]
assert abs(numeric - wall_factor(1.7, 0.6)) < 1e-7

# ---- Worked example: rough BaTiO3 values, lengths in nm ----
P = 0.25            # C/m^2
gamma = 0.010       # J/m^2
plate = dict(d=1.0e4, eg=100.0, ex=2000.0, ez=100.0)
t_ex = 40.0
lam_ex, xi_ex = 0.05, 1.0
barrier_eV, breakdown = 1.0, 2.0      # eV, MV/cm
eps0 = const.epsilon_0
wall_len = eps0 * gamma / P**2 * 1e9
to_J = P**2 / eps0 * 1e-9             # reduced nm -> J/m^2
to_MVcm = P / eps0 * 1e-8             # P/eps0 -> MV/cm


def total_length(W, t, wl=wall_len, **change):
    p = dict(plate, **change)
    return energy_length(W, t=t, **p) + 2 * wl * p["d"] / W


def equilibrium(t, wl=wall_len, **change):
    res = minimize_scalar(
        lambda u: total_length(np.exp(u), t, wl, **change),
        bounds=(np.log(30.0), np.log(2e5)), method="bounded",
        options=dict(xatol=1e-7))
    return float(np.exp(res.x))


W_eq = equilibrium(t_ex)
ebar = np.sqrt(plate["ex"] * plate["ez"])
s = np.sqrt(plate["ex"] / plate["ez"])
W_open = equilibrium(np.inf)
W_kittel = np.sqrt(4 * np.pi**3 * (plate["eg"] + ebar) * wall_len
                   * plate["d"] / (7 * zeta(3)))
assert abs(W_open / W_kittel - 1) < 1e-4

# one minimum only, and equal domains are preferred
scan = np.geomspace(40.0, 1.5e5, 90)
values = np.array([total_length(W, t_ex) for W in scan])
signs = np.sign(np.diff(values))
assert np.sum(signs[1:] != signs[:-1]) == 1
assert abs(np.log(scan[np.argmin(values)] / W_eq)) < 0.1
for m in (-0.05, 0.05):
    assert total_length(W_eq, t_ex, m=m) > total_length(W_eq, t_ex)

# critical gap from the isolated wall, checked by scans over the period
t_c = brentq(lambda t: wall_saving(t=t, **plate) - wall_len * plate["d"],
             0.5, 100.0)


def best_gain(t):
    single = 1 / uniform_admittance(plate["d"], t, plate["eg"], plate["ez"])
    return min(total_length(W, t) - single for W in scan)


assert best_gain(0.9 * t_c) > 0
assert best_gain(1.1 * t_c) < 0

# neglected effects
gap_r, film_r, volt_r = centre_response(W_eq, t=t_ex, **plate)
E_gap, E_film = gap_r * to_MVcm, film_r * to_MVcm
volt = volt_r * 1e-9 * P / eps0
E_mean = volt / (t_ex * 1e-9)         # V/m
Phi = barrier_eV * const.e
exponent = (4 * np.sqrt(2 * const.m_e) * Phi**1.5
            / (3 * const.hbar * const.e * E_mean))
exit_len = Phi / (const.e * E_mean)
assert exit_len < t_ex * 1e-9
wkb = quad(lambda x: 2 * exit_len / const.hbar
           * np.sqrt(2 * const.m_e * Phi * (1 - x)), 0, 1)[0]
assert abs(wkb / exponent - 1) < 1e-6
touching = wall_saving(t=0.0, lam=lam_ex, **plate)

k1 = 2 * np.pi / W_eq
F_el = energy_length(W_eq, t=t_ex, **plate) * to_J
F_wall = 2 * wall_len * plate["d"] / W_eq * to_J
F_mono = to_J / uniform_admittance(plate["d"], t_ex, plate["eg"],
                                   plate["ez"])

print(f"largest energy error, grid vs series: {100*fv_error:.3f} %")
print("INPUTS (rough BaTiO3 plate, oxide gaps)")
print(f"polarization P: {P*100:.0f} uC/cm2")
print(f"wall energy gamma: {gamma*1e3:.0f} mJ/m2")
print(f"film thickness d: {plate['d']/1e3:.0f} um")
print(f"gap thickness t: {t_ex:.0f} nm")
print(f"permittivities eg, ex, ez: {plate['eg']:.0f}, "
      f"{plate['ex']:.0f}, {plate['ez']:.0f}")
print(f"mean film permittivity sqrt(ex ez): {ebar:.1f}")
print(f"anisotropy s = sqrt(ex/ez): {s:.3f}")
print("EQUILIBRIUM")
print(f"period W: {W_eq:.1f} nm; domain width W/2: {W_eq/2:.1f} nm")
print(f"fundamental wavenumber k1: {k1:.5f} 1/nm")
print(f"film argument k1 s d/2: {k1*s*plate['d']/2:.1f}")
for n in (1, 3, 5):
    x = n * k1 * t_ex
    Z = np.tanh(x) / (eps0 * plate["eg"] * n * k1 * 1e9) * 0.01
    print(f"n={n}: k_n t {x:.3f}, coth {1/np.tanh(x):.4f}, "
          f"tanh {np.tanh(x):.4f}, Z_ext {Z:.4f} V/(uC/cm2)")
print(f"electrostatic energy: {F_el:.4f} J/m2")
print(f"wall energy per film area: {F_wall:.4f} J/m2")
print(f"total stripe energy: {F_el+F_wall:.4f} J/m2")
print(f"single-domain energy: {F_mono:.4f} J/m2")
print("PERIOD AGAINST GAP THICKNESS")
for t in (10.0, 20.0, 40.0, 80.0, 160.0):
    print(f"t = {t:.0f} nm: W = {equilibrium(t):.1f} nm")
print(f"t infinite: W = {W_open:.1f} nm; closed form {W_kittel:.1f} nm")
print(f"critical gap, ideal electrodes: {t_c:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"potential at domain centre, film face: {volt:.3f} V")
print(f"gap field at film face, domain centre: {E_gap:.3f} MV/cm")
print(f"rough breakdown field assumed: {breakdown:.1f} MV/cm")
print(f"gap field / breakdown field, domain centre: {E_gap/breakdown:.2f}")
print(f"film field at face, domain centre: {E_film:.3f} MV/cm")
print(f"induced polarization / P there: {(plate['ez']-1)*film_r:.3f}")
print(f"decay length of its fundamental 1/(k1 s): {1/(k1*s):.1f} nm")
print(f"W if ez is doubled: {equilibrium(t_ex, ez=2*plate['ez']):.1f} nm")
print(f"W if eg is halved: {equilibrium(t_ex, eg=plate['eg']/2):.1f} nm")
print(f"W if P is 20 % lower: {equilibrium(t_ex, wall_len/0.64):.1f} nm")
print(f"electrode screening length assumed: {lam_ex:.2f} nm")
print(f"W with that screening: {equilibrium(t_ex, lam=lam_ex):.1f} nm")
print(f"equivalent extra gap eg*lam: {plate['eg']*lam_ex:.1f} nm")
print("wall saving / wall cost, no gap, real electrode: "
      f"{touching/(wall_len*plate['d']):.3f}")
print(f"wall half-width assumed: {xi_ex:.1f} nm")
print(f"W with smooth walls: {equilibrium(t_ex, xi=xi_ex):.1f} nm")
print(f"tunnel barrier assumed: {barrier_eV:.1f} eV")
print(f"mean field across gap, domain centre: {E_mean*1e-8:.3f} MV/cm")
print(f"tunnelling exponent at that field: {exponent:.1f}")
print("PASS")
```

Printed output:

```
largest energy error, grid vs series: 0.034 %
INPUTS (rough BaTiO3 plate, oxide gaps)
polarization P: 25 uC/cm2
wall energy gamma: 10 mJ/m2
film thickness d: 10 um
gap thickness t: 40 nm
permittivities eg, ex, ez: 100, 2000, 100
mean film permittivity sqrt(ex ez): 447.2
anisotropy s = sqrt(ex/ez): 4.472
EQUILIBRIUM
period W: 408.2 nm; domain width W/2: 204.1 nm
fundamental wavenumber k1: 0.01539 1/nm
film argument k1 s d/2: 344.2
n=1: k_n t 0.616, coth 1.8243, tanh 0.5481, Z_ext 0.4022 V/(uC/cm2)
n=3: k_n t 1.847, coth 1.0510, tanh 0.9515, Z_ext 0.2327 V/(uC/cm2)
n=5: k_n t 3.079, coth 1.0042, tanh 0.9958, Z_ext 0.1461 V/(uC/cm2)
electrostatic energy: 0.6253 J/m2
wall energy per film area: 0.4900 J/m2
total stripe energy: 1.1153 J/m2
single-domain energy: 2.8011 J/m2
PERIOD AGAINST GAP THICKNESS
t = 10 nm: W = 2527.0 nm
t = 20 nm: W = 608.6 nm
t = 40 nm: W = 408.2 nm
t = 80 nm: W = 352.9 nm
t = 160 nm: W = 339.1 nm
t infinite: W = 338.0 nm; closed form 338.0 nm
critical gap, ideal electrodes: 6.38 nm
NEGLECTED EFFECTS
potential at domain centre, film face: 3.355 V
gap field at film face, domain centre: 0.892 MV/cm
rough breakdown field assumed: 2.0 MV/cm
gap field / breakdown field, domain centre: 0.45
film field at face, domain centre: 1.932 MV/cm
induced polarization / P there: 0.677
decay length of its fundamental 1/(k1 s): 14.5 nm
W if ez is doubled: 462.4 nm
W if eg is halved: 350.9 nm
W if P is 20 % lower: 556.6 nm
electrode screening length assumed: 0.05 nm
W with that screening: 393.7 nm
equivalent extra gap eg*lam: 5.0 nm
wall saving / wall cost, no gap, real electrode: 0.637
wall half-width assumed: 1.0 nm
W with smooth walls: 408.0 nm
tunnel barrier assumed: 1.0 eV
mean field across gap, domain centre: 0.839 MV/cm
tunnelling exponent at that field: 81.4
PASS
```
